# Saturation of hydrogen's ground energy in a superstrong magnetic field

## Definitions and assumptions

Hartree atomic units are used, with $c=1/\alpha$. The field $B$ points along $z$, and

$$a=B^{-1/2},\qquad b=\frac{B}{B_{\rm cr}}=\alpha^2B ,\qquad E=-\tfrac12\lambda^2 .$$

Here $a$ is the magnetic length and $E$ is the ground energy measured from the lowest Landau level (LLL). The Compton length is $1/c$, so $b=1/(ac)^2$.

The model has four assumptions:

- The nucleus is a fixed point charge $+1$.
- The electron stays in the LLL orbital with transverse density $e^{-\rho^2/2a^2}/(2\pi a^2)$. The Coulomb energy at distance $a$ is about $c\sqrt b$ and the level spacing about $c^2\sqrt{2b}$ for $b\gg1$, so mixing is suppressed by a ratio of order $\alpha$.
- Vacuum polarization is taken at one loop from LLL pairs.
- Radiative shifts of the electron's own LLL energy are left out.

The claim is that polarization replaces $B$ in the ground-state equation by

$$B_{\rm eff}=\frac{B}{1+\alpha b/3\pi}\;\xrightarrow[B\to\infty]{}\;\frac{3\pi}{\alpha^3}.$$

## Response of the LLL vacuum

In the LLL one spin direction survives, and motion along $z$ obeys a one-dimensional Dirac equation. In Compton units ($m=c=\hbar=1$), $h_p=\sigma_yp+\sigma_z$ and $\mathcal E=\sqrt{1+p^2}$. A static potential energy $U$ mixes filled negative states $p$ with empty positive states $p'=p+k$. First-order perturbation theory gives the induced density $\delta n=-\chi_1U$, with

$$\chi_1=2\int\frac{dp}{2\pi}\,\frac{|\langle +,p'|-,p\rangle|^2}{\mathcal E+\mathcal E'} .$$

The 2 comes from the two conjugate terms in the change of $|\psi|^2$. With projectors $\frac12(1\pm h/\mathcal E)$ and ${\rm Tr}\,h_ph_{p'}=2(pp'+1)$, the squared overlap is $\frac12[1-(pp'+1)/\mathcal E\mathcal E']$. Hence $\chi_1=T/\pi$, where

$$T=\frac12\int dp\,\frac{1-(pp'+1)/(\mathcal E\mathcal E')}{\mathcal E+\mathcal E'} .$$

Put $p=\sinh\theta_1$, $p'=\sinh\theta_2$, $S=\frac12(\theta_1+\theta_2)$, $D=\frac12(\theta_2-\theta_1)$. Then

- $\mathcal E\mathcal E'-pp'-1=\cosh2D-1=2\sinh^2D$,
- $\mathcal E+\mathcal E'=2\cosh S\cosh D$,
- $k=2\cosh S\sinh D$.

At fixed $k$, $\cosh\theta_1d\theta_1=\cosh\theta_2d\theta_2$, so $dS=d\theta_1\cosh S\cosh D/\cosh\theta_2$ and $dp/(\mathcal E\mathcal E')=dS/(\cosh S\cosh D)$. With $t=k^2/4$, $\sinh^2D=t/\cosh^2S$. Then, with $y=\tanh S$,

$$T=\frac12\int dS\,\frac{\tanh^2D}{\cosh^2S}=\frac12\int_{-1}^{1}dy\,\frac{t(1-y^2)}{1+t(1-y^2)}
=1-\frac{\operatorname{arsinh}\sqrt t}{\sqrt{t(1+t)}} .$$

The last step writes the fraction as $1-1/(1+t-ty^2)$ and uses $\operatorname{artanh}\sqrt{t/(1+t)}=\operatorname{arsinh}\sqrt t$. For small $t$, $T\to2t/3$: the mass gap makes the vacuum a dielectric. For large $t$, $T\to1$. In atomic units $t=k^2/4c^2$ and $\chi_1=T/(\pi c)$.

For the transverse directions take the orbitals $\varphi_n=w^ne^{-|w|^2/2}/\sqrt{2\pi a^2n!}$, $w=(x+iy)/(\sqrt2a)$. Their sum is an exponential series:

$$\Big|\sum_n\varphi_n(\mathbf r)\varphi_n^*(\mathbf r')\Big|^2=\frac{e^{-|w-w'|^2}}{(2\pi a^2)^2}=\frac{e^{-R^2/2a^2}}{(2\pi a^2)^2},\qquad R=|\mathbf r-\mathbf r'|_\perp .$$

Its Fourier transform, $e^{-k_\perp^2a^2/2}/(2\pi a^2)$, multiplies $\chi_1$ to give the full response $\chi$. An electron has $U=-\Phi$, so the induced charge density is $-\delta n=-\chi\Phi$. Poisson's equation $(k^2+k_\perp^2)\Phi=4\pi(1-\chi\Phi)$ gives

$$\Phi(k,k_\perp)=\frac{4\pi}{k^2+k_\perp^2+M^2e^{-k_\perp^2a^2/2}\,T},\qquad M^2=\frac{2\alpha}{\pi a^2}.$$

## How much the higher levels add

At $k_\perp=0$ the perturbation does not change the Landau level. Level $n\ge1$ then acts as two one-dimensional seas of mass squared $1+2nb$ in Compton units. Each contributes to $T$ a term $k^2/[6(1+2nb)]$ at small $k$. Subtracting the field-free sum with the same cutoff, which defines the observed charge, gives

$$\varepsilon-1=\frac{\alpha}{3\pi}\lim_{N\to\infty}\Big[b+\sum_{n=1}^N\frac{2b}{1+2nb}-\ln\!\big(1+2b(N+\tfrac12)\big)\Big]
=\frac{\alpha}{3\pi}\Big[b-\ln2b-\psi\!\big(1+\tfrac1{2b}\big)\Big],$$

where $\psi$ is the digamma function and the sum is $\psi(N+1+\frac1{2b})-\psi(1+\frac1{2b})$. The LLL term $b$ dominates at large $b$. At $b=10^4$ the LLL alone gives $\varepsilon=8.743$, and all levels give 8.736. This supports the LLL approximation for the longitudinal response at small $k$; the higher levels' transverse response is neglected without a separate calculation.

## Where the Coulomb potential is screened

The interpolation $T\approx k^2/(k^2+6c^2)$ has both correct limits. On the axis, for $|z|\gg a$, the form factor may be set to one. Integrating over $k_\perp^2$, the difference from the Coulomb potential has the transform

$$-\ln\frac{k^2+M^2T}{k^2}=\ln(k^2+6c^2)-\ln(k^2+6c^2+M^2).$$

Since $\int\frac{dk}{2\pi}e^{ikz}\frac{2s}{k^2+s^2}=e^{-s|z|}$, integration over $s$ shows that $\ln(k^2+s^2)$ transforms to $-e^{-s|z|}/|z|$ for $z\ne0$. Therefore

$$\Phi(0,z)\approx\frac1{|z|}\Big[1-e^{-\sqrt6\,c|z|}+e^{-\sqrt{6c^2+M^2}\,|z|}\Big].$$

The axial potential is thus reduced only in a window, roughly from $1/M$ to the Compton length. At $b=10^4$ the exact $T$ gives $z\Phi=0.88$, 0.64, 0.90 and 0.998 at $z=0.03$, 0.3, 1 and 3 Compton lengths.

At large distance small $k$ matters, and $M^2T\to(\varepsilon-1)k^2$ with $\varepsilon=1+\alpha b/3\pi$. Rescaling $k$ by $\sqrt\varepsilon$ gives $\Phi=1/\sqrt{z^2+\varepsilon\rho^2}$. The charge is unscreened along the axis and reduced by $\sqrt\varepsilon$ across it.

## The potential felt by the electron

Averaging $-\Phi$ over the LLL density inserts another factor $e^{-k_\perp^2a^2/2}$. With $u=k_\perp^2a^2/2$ and $M^2a^2/2=\alpha/\pi$,

$$V(k)=-\int\frac{d^2k_\perp}{(2\pi)^2}\,e^{-k_\perp^2a^2/2}\,\Phi
=-\int_0^\infty\frac{e^{-u}\,du}{u+\frac12k^2a^2+\frac\alpha\pi T e^{-u}} .$$

As $k\to0$, the factor $e^{-u}$ beside $T$ can be dropped: since $1-e^{-u}\le u$, the error is at most of order $T\ln(1/T)$ and vanishes. Let

$$\delta=\frac{k^2a^2}2+\frac\alpha\pi\frac{k^2}{6c^2}=\frac{k^2a^2}{2}\Big(1+\frac{\alpha b}{3\pi}\Big).$$

Integration by parts gives $\int_0^\infty e^{-u}du/(u+\delta)\to-\ln\delta-\gamma$, with $\gamma$ Euler's constant. Hence

$$V(k)\to\ln\frac{k^2a_{\rm eff}^2}{2}+\gamma,\qquad a_{\rm eff}^2=a^2\Big(1+\frac{\alpha b}{3\pi}\Big)=\frac1{B_{\rm eff}} .$$

This is the unscreened form with $a$ replaced by $a_{\rm eff}=\sqrt\varepsilon\,a$, the length that softens the anisotropic potential above.

To use this in position space, write $\int_0^zV\,dz'=-(\ln z+K)$ beyond the inner zone. Integrating $V(k)=2\int_0^\infty\cos(kz)V\,dz$ by parts with a convergence factor, and using $\int_0^\infty\sin x\,dx=1$ and $\int_0^\infty\sin x\ln x\,dx=-\gamma$ in that sense, gives $V(k)\to2(\ln k+\gamma-K)$. Comparison yields

$$K=-\ln a_{\rm eff}+\tfrac12\ln2+\tfrac12\gamma .$$

## The ground-state equation

Let $\chi=\psi'/\psi$ now denote the logarithmic slope of the wave function. The Schrödinger equation becomes $\chi'=2(V-E)-\chi^2$, with $\chi(0)=0$ for the even ground state. In the inner zone, to leading order,

$$\chi(z)\approx2\int_0^zV\,dz'=-2\ln\frac z{a_{\rm eff}}-\ln2-\gamma .$$

Outside, $\psi''+(2/z-\lambda^2)\psi=0$. With $\nu=1/\lambda<1$, the decaying solution is

$$\psi=z\int_0^\infty dt\,e^{-\lambda z(1+2t)}g(t),\qquad g=\Big(\frac{1+t}{t}\Big)^{\nu}.$$

Inserting it turns the left side of the equation into the integral of $\frac{d}{dt}[-2\lambda t(1+t)g\,e^{-\lambda z(1+2t)}]$, because $g'=-\nu g/[t(1+t)]$ and $\lambda\nu=1$. The end values vanish.

For small $x=2\lambda z$ we need $\int_0^\infty e^{-xt}g\,dt=1/x+\int_0^\infty e^{-xt}(g-1)dt$. The constant in the last integral follows from a power regulator, $0<s<1-\nu$, and integration by parts:

$$\int_0^\infty t^{-s}(g-1)dt=\frac{\nu}{1-s}\frac{\Gamma(1-\nu-s)\Gamma(s)}{\Gamma(1-\nu)}
=\nu\Big[\frac1s+1-\gamma-\psi(1-\nu)\Big]+O(s).$$

The tail $g-1\approx\nu/t$ gives $\nu/s$ with this regulator and $-\nu(\ln x+\gamma)$ with $e^{-xt}$, apart from the same cutoff logarithm. So, up to normalization,

$$\psi\propto1-\frac x2-\nu x\,[\ln x+\psi(1-\nu)+2\gamma-1],$$

$$\chi=2\lambda\frac{d\ln\psi}{dx}\to-\lambda-2\big[\ln(2\lambda z)+\psi(1-1/\lambda)+2\gamma\big].$$

Here $\psi$ with argument $1-\nu$ is the digamma function. Equating the two slopes cancels $\ln z$:

$$\boxed{\ln B_{\rm eff}=\lambda+2\ln\lambda+2\psi(1-1/\lambda)+\ln2+3\gamma}$$

Without polarization $B_{\rm eff}=B$, and at very large $\lambda$ the right side is dominated by $\lambda$, so $E\sim-\frac12\ln^2B$. This asymptote is reached slowly. At $b=10^6$, $\ln B=23.7$ while $\lambda=16.9$, so the asymptote overestimates the binding by nearly a factor of two.

With polarization the left side tends to $\ln(3\pi/\alpha^3)$. The limit also exists beyond leading-order matching. As $a\to0$ at fixed $k$,

$$V(k)\to-\int_0^\infty\frac{e^{-u}du}{u+\frac\alpha\pi Te^{-u}},$$

which is finite for $k\ne0$, is only logarithmic at $k\to0$, and tends to a constant at large $k$. A constant is the transform of a delta well, which has a finite ground energy in one dimension.

## Worked example

The limiting value is $\ln B_{\rm eff}=17.004$. Trying $\lambda=11.214$, the right side is

$$11.214+4.834-1.469+0.693+1.732=17.004 .$$

Thus $E=-\frac12(11.214)^2=-62.9$ hartree, or $-1.711$ keV. Solving the Schrödinger equation with the full $V(k)$ at $a=0$ gives $-1.726$ keV. Leading-order matching therefore underestimates the binding by 0.9% of the full-kernel value.

The full-kernel energies in keV are:

| $b$ | no polarization | with polarization |
|---|---|---|
| $10^2$ | $-1.137$ | $-1.123$ |
| $10^3$ | $-1.647$ | $-1.513$ |
| $10^4$ | $-2.275$ | $-1.691$ |
| $10^5$ | $-3.025$ | $-1.722$ |
| $10^6$ | $-3.900$ | $-1.726$ |

The change sets in around $\alpha b/3\pi=1$, that is $b\approx1290$.

## Relativistic motion and range of validity

For Dirac motion along $z$, with upper and lower components $g$ and $f$,

$$f'=\frac{(V-E)g}{c},\qquad g'=\frac{(2c^2+E-V)f}{c}.$$

Setting $\chi=2cf/g$ and differentiating gives

$$\chi'=2(V-E)-\chi^2\Big[1+\frac{E-V}{2c^2}\Big],$$

which differs from the Schrödinger case by the last fraction. At $b=10^5$, with the interpolated $T$ and the Coulomb part averaged over the LLL density, this fraction lowers the binding by 0.03%. The numerical check below includes this comparison.

The infinite-field limit belongs to the model. At $b=10^5$ the magnetic length is 1.2 fm, comparable with the proton's size of roughly 1 fm, so a point nucleus is no longer justified at still larger fields. By then the model energy is within 0.3% of its limit. The omitted radiative corrections are not bounded by these calculations, so the saturation near $-1.7$ keV is a result of the model, and its accuracy for a real atom is not established here.

## Table of computed values

```
inverse fine-structure constant 1/alpha = 137.036
critical field B_cr = 18778.9 atomic units = 4.414e+09 T
screening field 3 pi/alpha = 1291.5 B_cr
limit of B_eff, 3 pi/alpha^3 = 2.4254e+07 atomic units
limit of ln B_eff = 17.004
limit of effective length = 0.0278 Compton lengths
Polarization function: k (mc/hbar), T exact, T interpolated
    0.5  0.0397  0.0400
    2.0  0.3768  0.4000
    6.0  0.8083  0.8571
   20.0  0.9702  0.9852
b = 1e4: M = 6.816 mc/hbar
b = 1e4: epsilon, LLL only = 8.7427, all levels = 8.7355
b = 1e4, on axis: z (Compton lengths), z*Phi exact T, z*Phi closed form
   0.03  0.8789  0.8756
   0.10  0.7105  0.7019
   0.30  0.6386  0.6343
   1.00  0.8977  0.9144
   3.00  0.9983  0.9994
b = 1e4, z = 0, rho = 10 Compton lengths: rho*Phi = 0.3383
  1/sqrt(epsilon) = 0.3382
lambda (dimensionless): b, bare numeric, screened numeric
  1e+01  7.3750  7.3694
  1e+02  9.1424  9.0847
  1e+03  11.0027  10.5439
  1e+04  12.9312  11.1478
  1e+05  14.9110  11.2490
  1e+06  16.9306  11.2620
E (keV): b, bare numeric, bare formula, screened numeric, screened formula
  1e+01  -0.7400  -0.7397  -0.7389  -0.7386
  1e+02  -1.1372  -1.1370  -1.1229  -1.1224
  1e+03  -1.6471  -1.6470  -1.5126  -1.5091
  1e+04  -2.2751  -2.2750  -1.6908  -1.6803
  1e+05  -3.0251  -3.0251  -1.7217  -1.7076
  1e+06  -3.9000  -3.9000  -1.7257  -1.7105
infinite field: lambda numeric = 11.2646, formula = 11.2136
infinite field: E numeric = -1.7265 keV = -63.446 hartree
infinite field: E formula = -1.7109 keV
b = 1e5: E bare, position space = -3.0251 keV
b = 1e5: E screened, closed potential = -1.7202 keV
b = 1e5: E screened, Dirac motion = -1.7197 keV
b = 1e5: relative Dirac change of binding = -0.030 %
magnetic length: b = 1e4 3.86 fm, b = 1e5 1.22 fm
```
